# Photoelectron recoil and the HfO2/Si band offset from mixed x-ray energies: a numerical check

```python
"""Recoil shifts in photoemission and their effect on a valence-band offset.

Result under test: an atom of mass M emitting an electron of kinetic energy K
raises the apparent binding energy by R = (m/M) K if the photon momentum is
neglected. In a core-level offset analysis the resulting error is
  kc*(hi-hf) - ks*(hi-hs) + Rv_film(hf) - Rv_sub(hs),
k = m/M; c, s = film and substrate core emitters; v = valence edge;
hi, hf, hs = photon energies of interface, film and substrate spectra.
Energies are in eV, momenta times c in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr

MC2 = const.m_e * const.c**2 / const.e
UC2 = const.atomic_mass * const.c**2 / const.e
KT = const.k * 300.0 / const.e
WEIGHT = {"O": 15.999, "Si": 28.085, "Hf": 178.49}
RATIO = {a: MC2 / (w * UC2) for a, w in WEIGHT.items()}
CORE = {"O": 530.0, "Si": 99.0, "Hf": 17.0}     # rough binding energies
PHONON = {"O": 0.060, "Si": 0.050, "Hf": 0.020}  # rough Einstein energies
SOFT, HARD, K_REF = 1487.0, 6000.0, 6000.0


def electron_energy(photon, binding, atom, cosine=0.0):
    """Solve exact energy and momentum conservation for the electron."""
    ion = WEIGHT[atom] * UC2 - MC2
    k0 = photon - binding

    def balance(k):
        p2 = k * k + 2 * k * MC2
        total2 = p2 + photon**2 - 2 * np.sqrt(p2) * photon * cosine
        return k0 - k - total2 / (np.sqrt(ion**2 + total2) + ion)
    return brentq(balance, k0 - 5.0, k0, xtol=1e-11)


# Exact kinematics against the recoil formulas.
recoil = {a: RATIO[a] * K_REF for a in WEIGHT}
exact = {}
for atom in WEIGHT:
    photon = K_REF + CORE[atom]
    p = np.sqrt(K_REF**2 + 2 * K_REF * MC2)
    for angle in (0, 45, 90, 180):
        c = np.cos(np.radians(angle))
        shift = K_REF - electron_energy(photon, CORE[atom], atom, c)
        vector = (p*p + photon**2 - 2*p*photon*c) / (2*WEIGHT[atom]*UC2)
        assert abs(shift - vector) < 3e-5
        exact[atom, angle] = shift
    assert abs(exact[atom, 90] / recoil[atom] - 1) < 0.02


def boost_matrix(r, omega, size=240):
    """Oscillator position matrix and momentum-transfer operator."""
    off = np.sqrt(np.arange(1, size))
    x = np.diag(off, 1) + np.diag(off, -1)
    val, vec = np.linalg.eigh(x)
    phase = np.exp(1j * np.sqrt(r / omega) * val)
    return x, (vec * phase) @ vec.T


def phonon_lines(r, omega, levels=70):
    """Thermal distribution of energy transferred to an oscillator."""
    _, u = boost_matrix(r, omega)
    size = len(u)
    pop = np.exp(-np.arange(levels) * omega / KT)
    pop /= pop.sum()
    prob = np.zeros(size + levels)
    for n in range(levels):
        prob[levels - n:levels - n + size] += pop[n] * abs(u[:, n])**2
    return omega * (np.arange(size + levels) - levels), prob


SIGMA = 0.25 / (2 * np.sqrt(2 * np.log(2)))  # resolution, FWHM 0.25 eV
lines, width, peak = {}, {}, {}
for atom in WEIGHT:
    r, omega = recoil[atom], PHONON[atom]
    e, prob = phonon_lines(r, omega)
    mean = e @ prob
    variance = (e - mean)**2 @ prob
    assert abs(prob.sum() - 1) < 1e-9
    assert abs(mean - r) < 1e-7
    assert abs(variance - r * omega / np.tanh(omega / (2*KT))) < 1e-7
    lines[atom], width[atom] = (e, prob), np.sqrt(variance)
    found = minimize_scalar(
        lambda t: -(prob @ np.exp(-(t - e)**2 / (2 * SIGMA**2))),
        bounds=(r - 0.1, r + 0.1), method="bounded",
        options={"xatol": 1e-8})
    peak[atom] = found.x

# Mean transfer in a strongly anharmonic, asymmetric well.
omega = PHONON["O"]
x, u = boost_matrix(recoil["O"], omega)
x2 = x @ x
ham = omega * (np.diag(np.arange(len(x)) + 0.5)
               + 0.05 * x2 @ x + 0.05 * x2 @ x2)
levels, states = np.linalg.eigh(ham)
boosted = u @ states[:, 0]
anharmonic_mean = np.vdot(boosted, ham @ boosted).real - levels[0]
assert abs(anharmonic_mean - recoil["O"]) < 1e-6


def edge_shift(weight_o, start, stop):
    """Linear extrapolation of a broadened linear valence edge at zero."""
    b = np.linspace(start, stop, 101)
    signal = np.zeros_like(b)
    for atom, weight in (("O", weight_o), ("Hf", 1 - weight_o)):
        e, prob = lines[atom]
        s = b[:, None] - e[None, :]
        ramp = s * ndtr(s / SIGMA) + SIGMA * np.exp(
            -s*s / (2*SIGMA**2)) / np.sqrt(2*np.pi)
        signal += weight * (ramp @ prob)
    slope, intercept = np.polyfit(b, signal, 1)
    return -intercept / slope


for w in (1.0, 0.5):
    expected = w * recoil["O"] + (1 - w) * recoil["Hf"]
    assert abs(edge_shift(w, 1.2, 2.2) - expected) < 1e-3
near_edge = edge_shift(1.0, 0.3, 0.8) - recoil["O"]

TRUE_OFFSET, SUB_EDGE, FILM_EDGE = 3.0, 0.5, 3.5


def apparent(photon, binding, atom, calibration, correct):
    k = electron_energy(photon, binding, atom)
    if correct:
        k += RATIO[atom] * k
    return photon - k + calibration


def simulated_error(core, hi, hf, hs, w, correct=False):
    """Analyse synthetic spectra and compare with the set offset."""
    ci, cf, cs, rigid = 0.11, -0.07, 0.05, 0.30
    interface = (apparent(hi, CORE[core], core, ci, correct)
                 - apparent(hi, CORE["Si"], "Si", ci, correct))
    film_edge = sum(q * apparent(hf, FILM_EDGE + rigid, a, cf, correct)
                    for a, q in (("O", w), ("Hf", 1 - w)))
    film = apparent(hf, CORE[core] + rigid, core, cf, correct) - film_edge
    substrate = (apparent(hs, CORE["Si"], "Si", cs, correct)
                 - apparent(hs, SUB_EDGE, "Si", cs, correct))
    return interface - film + substrate - TRUE_OFFSET


def formula_error(core, hi, hf, hs, w):
    edge = w * RATIO["O"] + (1 - w) * RATIO["Hf"]
    return (RATIO[core] * (hi - hf) - RATIO["Si"] * (hi - hs)
            + edge * (hf - FILM_EDGE) - RATIO["Si"] * (hs - SUB_EDGE))


schemes = {"all soft": (SOFT, SOFT, SOFT),
           "all hard": (HARD, HARD, HARD),
           "soft refs, hard interface": (HARD, SOFT, SOFT),
           "hard refs, soft interface": (SOFT, HARD, HARD)}
errors, residuals, deviations = {}, [], []
for core in ("O", "Hf"):
    for name, energies in schemes.items():
        for w in (1.0, 0.5):
            sim = simulated_error(core, *energies, w)
            model = formula_error(core, *energies, w)
            deviations.append(abs(sim - model))
            assert deviations[-1] < 0.003
            errors[core, name, w] = model
            fixed = simulated_error(core, *energies, w, True)
            residuals.append(abs(fixed))
            assert residuals[-1] < 0.003

mixing = {}
for core in ("O", "Hf"):
    mixing[core] = (RATIO[core] - RATIO["Si"]) * (HARD - SOFT)
    for w in (1.0, 0.5):
        mixed = simulated_error(core, HARD, SOFT, SOFT, w)
        base = simulated_error(core, SOFT, SOFT, SOFT, w)
        assert abs(mixed - base - mixing[core]) < 0.003
        reverse = (simulated_error(core, SOFT, HARD, HARD, w)
                   - simulated_error(core, HARD, HARD, HARD, w))
        assert abs(reverse + mixing[core]) < 0.003

edge_doubt = {h: 0.5 * (RATIO["O"] - RATIO["Hf"]) * (h - FILM_EDGE)
              for h in (SOFT, HARD)}
for h in (SOFT, HARD):
    change = (simulated_error("Hf", HARD, h, h, 1.0)
              - simulated_error("Hf", HARD, h, h, 0.5))
    assert abs(change - edge_doubt[h]) < 0.003

# Potential differences sampled by soft and hard spectra; rough inputs.
THICK, OX_FIELD, SI_FIELD, DOPING = 3.0, 0.5, 0.1, 1e17
OX_LENGTH, SI_LENGTH = (2.0, 7.0), (3.0, 9.0)
depths, bends = [], []
depletion = (11.7 * const.epsilon_0 * SI_FIELD * 1e8
             / (const.e * DOPING * 1e6) * 1e9)
for length in OX_LENGTH:
    depth = length - THICK / np.expm1(THICK / length)
    top = quad(lambda z: z * np.exp(-z / length), 0, THICK)[0]
    bottom = quad(lambda z: np.exp(-z / length), 0, THICK)[0]
    assert abs(depth - top / bottom) < 1e-8
    depths.append(depth)
for length in SI_LENGTH:
    field = SI_FIELD * 0.1  # V/nm
    bend = field * (length - length**2 / depletion)
    direct = quad(lambda z: field * (min(z, depletion)
                  - min(z, depletion)**2 / (2*depletion))
                  * np.exp(-z / length) / length, 0, 40 * length,
                  points=[depletion], limit=200)[0]
    assert abs(bend - direct) < 1e-3
    bends.append(bend)
oxide_shift = OX_FIELD * 0.1 * (depths[1] - depths[0])
silicon_shift = bends[1] - bends[0]

print(f"Photon energies soft, hard: {SOFT:.0f}, {HARD:.0f} eV")
print(f"Electron rest energy: {MC2:.1f} eV")
print(f"Reference electron kinetic energy: {K_REF:.0f} eV")
for a in ("O", "Si", "Hf"):
    print(f"{a}: mass {WEIGHT[a]:.3f} u, m/M {RATIO[a]:.4e}, "
          f"rough core binding {CORE[a]:.0f} eV")
    print(f"{a}: recoil at 6 keV electron energy {recoil[a]:.4f} eV, "
          f"exact at 90 deg {exact[a, 90]:.4f} eV")
    print(f"{a}: core recoil, soft and hard photons "
          f"{RATIO[a]*(SOFT-CORE[a]):.4f}, "
          f"{RATIO[a]*(HARD-CORE[a]):.4f} eV")
print(f"O exact recoil at 45 deg: {exact['O', 45]:.4f} eV")
for a in ("O", "Si", "Hf"):
    print(f"{a}: rough phonon {1000*PHONON[a]:.0f} meV, 300 K rms width "
          f"{width[a]:.4f} eV, peak shift {peak[a]:.4f} eV")
print(f"Anharmonic-well mean transfer, O: {anharmonic_mean:.4f} eV")
print("Resolution FWHM for peak and edge: 0.25 eV")
print(f"Edge-fit error, window 0.3-0.8 eV: {near_edge:+.4f} eV")
print(f"Synthetic true offset: {TRUE_OFFSET:.1f} eV; edges film, Si: "
      f"{FILM_EDGE:.1f}, {SUB_EDGE:.1f} eV")
for core, label in (("O", "O 1s"), ("Hf", "Hf 4f")):
    for name in schemes:
        print(f"Offset error {label}, {name}: w=1 "
              f"{errors[core, name, 1.0]:+.4f}, w=0.5 "
              f"{errors[core, name, 0.5]:+.4f} eV")
    print(f"Mixing change {label}, soft refs and hard interface "
          f"minus all soft: {mixing[core]:+.4f} eV")
print(f"O 1s minus Hf 4f mixing change: "
      f"{mixing['O'] - mixing['Hf']:.4f} eV")
print(f"Largest formula-simulation difference, emission at right angles to beam: "
      f"{1000*max(deviations):.2f} meV")
print(f"Largest error after recoil correction, w known, emission at right angles to beam: "
      f"{1000*max(residuals):.2f} meV")
print(f"Edge-weight doubt (w 1 or 0.5), soft, hard refs: "
      f"{edge_doubt[SOFT]:.4f}, {edge_doubt[HARD]:.4f} eV")
print(f"Rough oxide: {THICK:.0f} nm, field {OX_FIELD:.1f} MV/cm, "
      f"escape lengths {OX_LENGTH[0]:.0f}, {OX_LENGTH[1]:.0f} nm")
print(f"Oxide mean depths soft, hard: {depths[0]:.3f}, "
      f"{depths[1]:.3f} nm; potential change {oxide_shift:.4f} eV")
print(f"Rough Si: field {SI_FIELD:.1f} MV/cm, doping {DOPING:.0e} cm^-3, "
      f"escape lengths {SI_LENGTH[0]:.0f}, {SI_LENGTH[1]:.0f} nm")
print(f"Si depletion width {depletion:.1f} nm; soft-hard potential "
      f"change {silicon_shift:.4f} eV")
print("success")
```

It prints:

```
Photon energies soft, hard: 1487, 6000 eV
Electron rest energy: 510999.0 eV
Reference electron kinetic energy: 6000 eV
O: mass 15.999 u, m/M 3.4288e-05, rough core binding 530 eV
O: recoil at 6 keV electron energy 0.2057 eV, exact at 90 deg 0.2084 eV
O: core recoil, soft and hard photons 0.0328, 0.1876 eV
Si: mass 28.085 u, m/M 1.9533e-05, rough core binding 99 eV
Si: recoil at 6 keV electron energy 0.1172 eV, exact at 90 deg 0.1186 eV
Si: core recoil, soft and hard photons 0.0271, 0.1153 eV
Hf: mass 178.490 u, m/M 3.0734e-06, rough core binding 17 eV
Hf: recoil at 6 keV electron energy 0.0184 eV, exact at 90 deg 0.0187 eV
Hf: core recoil, soft and hard photons 0.0045, 0.0184 eV
O exact recoil at 45 deg: 0.1840 eV
O: rough phonon 60 meV, 300 K rms width 0.1226 eV, peak shift 0.1914 eV
Si: rough phonon 50 meV, 300 K rms width 0.0885 eV, peak shift 0.1095 eV
Hf: rough phonon 20 meV, 300 K rms width 0.0316 eV, peak shift 0.0181 eV
Anharmonic-well mean transfer, O: 0.2057 eV
Resolution FWHM for peak and edge: 0.25 eV
Edge-fit error, window 0.3-0.8 eV: -0.0211 eV
Synthetic true offset: 3.0 eV; edges film, Si: 3.5, 0.5 eV
Offset error O 1s, all soft: w=1 +0.0218, w=0.5 -0.0013 eV
Offset error O 1s, all hard: w=1 +0.0884, w=0.5 -0.0052 eV
Offset error O 1s, soft refs, hard interface: w=1 +0.0884, w=0.5 +0.0653 eV
Offset error O 1s, hard refs, soft interface: w=1 +0.0218, w=0.5 -0.0718 eV
Mixing change O 1s, soft refs and hard interface minus all soft: +0.0666 eV
Offset error Hf 4f, all soft: w=1 +0.0218, w=0.5 -0.0013 eV
Offset error Hf 4f, all hard: w=1 +0.0884, w=0.5 -0.0052 eV
Offset error Hf 4f, soft refs, hard interface: w=1 -0.0524, w=0.5 -0.0756 eV
Offset error Hf 4f, hard refs, soft interface: w=1 +0.1627, w=0.5 +0.0691 eV
Mixing change Hf 4f, soft refs and hard interface minus all soft: -0.0743 eV
O 1s minus Hf 4f mixing change: 0.1409 eV
Largest formula-simulation difference, emission at right angles to beam: 2.10 meV
Largest error after recoil correction, w known, emission at right angles to beam: 2.12 meV
Edge-weight doubt (w 1 or 0.5), soft, hard refs: 0.0232, 0.0936 eV
Rough oxide: 3 nm, field 0.5 MV/cm, escape lengths 2, 7 nm
Oxide mean depths soft, hard: 1.138, 1.393 nm; potential change 0.0127 eV
Rough Si: field 0.1 MV/cm, doping 1e+17 cm^-3, escape lengths 3, 9 nm
Si depletion width 64.7 nm; soft-hard potential change 0.0489 eV
success
```
